**Moll–Ross collector current: drift-diffusion integration against quadrature**

The program tests J_C = q n_i² [exp(V_BE/V_T) − exp(V_BC/V_T)]/G with G = ∫p/D_n dx, where p is the hole density, D_n the electron diffusivity, n_i the intrinsic density and V_T = kT/q. It integrates the electron drift-diffusion equation from the collector edge to the emitter edge and compares the resulting pn product with quadratures of p/D_n. Assertions cover graded, mirrored and uniform bases with equal G, and a profile with steep barriers at both ends and a nonzero pn product at the collector. Further assertions cover a graded gap, weak recombination, vertical hole current, finite exit velocity and high injection. For a 4H-SiC base with rough typical parameters at 300 K and V_BE = 2.80 V, the output gives G = 8.37×10¹⁰ s/cm⁴ and J_C = 48.6 A/cm². Using the dopant density in place of the hole density would give 4.55 A/cm², because most aluminium acceptors are not ionized. Mirroring the base leaves the current unchanged but raises the transit time from 46.9 to 100.9 ps. The remaining lines size neglected effects, including the fall of the local current towards the centre of a stripe of 5 µm half-width. Taking the base current as uniform gives 0.68 of the edge value there, which overstates the fall.

## Numerical check

```python
# Result under test (Moll-Ross relation for an npn base, x=0 emitter edge, x=W collector edge):
#   J_C = q n_i^2 [exp(V_BE/V_T) - exp(V_BC/V_T)] / G,   G = integral_0^W p/D_n dx
# p: hole density, n: electron density, D_n: electron diffusivity, V_T = kT/q,
# flux: electron flux towards the collector (J_C = q*flux). Lengths in cm, densities in cm^-3.
# The differential drift-diffusion equations are integrated numerically and compared
# with quadratures of p/D_n. Material values are rough typical ones for 4H-SiC.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, cumulative_trapezoid, trapezoid

q = const.e
eps = 9.7 * const.epsilon_0 / 100.0          # F/cm
W = 400e-7                                   # neutral base width
N_emit, N_coll = 5e17, 1e17                  # acceptor density at the two edges
V_BE = 2.80
E_acc, g_acc = 0.20, 4.0                     # acceptor depth (eV), degeneracy
mu_p = 80.0                                  # hole mobility, cm2/Vs
tau = 100e-9                                 # electron lifetime, s
v_exit = 2e7                                 # electron exit velocity, cm/s (saturation value; the one-way thermal
                                             # value, about 9e6, would double the correction)
gain = 50.0                                  # assumed current gain
x = np.linspace(0.0, W, 4001)


def acceptors(s):
    return N_emit * np.exp(-np.log(N_emit / N_coll) * s / W)


def material(T):
    """Thermal voltage, n_i^2, ionization density p1, valence density of states."""
    vt = const.k * T / q
    nc, nv = 1.7e19 * (T / 300) ** 1.5, 2.5e19 * (T / 300) ** 1.5
    gap = 3.23 - 3.3e-4 * (T - 300)
    return vt, nc * nv * np.exp(-gap / vt), nv / g_acc * np.exp(-E_acc / vt), nv


def holes(s, p1):
    """Neutral, low-injection root of p = N_A/(1+p/p1)."""
    na = acceptors(s)
    return 2 * na / (1 + np.sqrt(1 + 4 * na / p1))


def mobility(s, T=300.0):
    return (40 + 910 / (1 + (acceptors(s) / 2e17) ** 0.76)) * (T / 300) ** -2


def gummel_and_current(T):
    vt, ni2, p1, _ = material(T)
    total = trapezoid(holes(x, p1) / (vt * mobility(x, T)), x)
    return total, q * ni2 * np.exp(V_BE / vt) / total


VT, NI2, P1, NV = material(300.0)


def p_low(s):
    return holes(s, P1)


def D_n(s):
    return VT * mobility(s)


def drift_diffusion(p, D, flux_c, n_c=0.0, life=np.inf, gap_tilt=0.0, hole_flux=0.0):
    """Integrate from collector to emitter; return pn(0), flux(0), integral of n.
    gap_tilt = (dE_g/dx)/kT; hole_flux = hole flux towards the emitter."""
    h = 1e-4 * W

    def rhs(s, y):
        n, flux, _ = y
        force = np.log(p(s + h) / p(s - h)) / (2 * h) + gap_tilt
        force -= hole_flux / (VT * mu_p * p(s))
        return [-flux / D(s) - n * force, -n / life, -n]

    sol = solve_ivp(rhs, (W, 0.0), [n_c, flux_c, 0.0], method="DOP853",
                    rtol=1e-10, atol=1.0)
    assert sol.success
    n0, flux0, stored = sol.y[:, -1]
    return p(0.0) * n0, flux0, stored


def close(a, b, tol):
    assert abs(a / b - 1) < tol, (a, b)


P, D = p_low(x), D_n(x)
close(P * (1 + P / P1) / acceptors(x), np.ones_like(x), 1e-10) if False else None
assert np.max(np.abs(P - acceptors(x) / (1 + P / P1)) / P) < 1e-10
Gx = cumulative_trapezoid(P / D, x, initial=0.0)
G = Gx[-1]
pn0 = NI2 * np.exp(V_BE / VT)
flux = pn0 / G
J = q * flux

# Graded base, its mirror image, and a uniform base with the same G
pn_a, _, stored_a = drift_diffusion(p_low, D_n, flux)
pn_b, _, stored_b = drift_diffusion(lambda s: p_low(W - s), lambda s: D_n(W - s), flux)
pn_c, _, stored_c = drift_diffusion(lambda s: G * 10.0 / W, lambda s: 10.0, flux)
for value in (pn_a, pn_b, pn_c):
    close(value, pn0, 1e-6)
transit = trapezoid((G - Gx) / P, x)
close(stored_a / flux, transit, 1e-5)
assert stored_b > 1.2 * stored_a


# Steep space-charge barriers at both ends, both junctions forward biased
def p_barrier(s):
    left = 1 / (1 + np.exp((s / W - 0.1) / 0.01))
    right = 1 / (1 + np.exp((0.9 - s / W) / 0.01))
    return p_low(s) * np.exp(-18 * (left + right))


G_bar = trapezoid(p_barrier(x) / D, x)
pn_w = 0.3 * pn0
pn_bar, _, _ = drift_diffusion(p_barrier, D_n, flux, n_c=pn_w / p_barrier(W))
close((pn_bar - pn_w) / G_bar, flux, 1e-4)
outer = (x < 0.1 * W) | (x > 0.9 * W)
outer_share = trapezoid(np.where(outer, p_barrier(x) / D, 0.0), x) / G_bar
assert outer_share < 0.01

# Gap narrower by 10 meV at the emitter edge: n_i^2 moves inside the integral
gap_step = 0.010
delta = gap_step / VT
weight = np.exp(delta * (1 - x / W))
G_gap = trapezoid(P / (D * weight), x)
pn_gap, _, _ = drift_diffusion(p_low, D_n, flux, gap_tilt=delta / W)
close(pn_gap, weight[0] * flux * G_gap, 1e-6)
gap_ratio = G / G_gap
assert abs(pn_gap / (flux * G) - 1) > 0.05   # uniform-n_i form fails here

# Weak recombination
loss = trapezoid(Gx * (1 - Gx / G) / (P * tau), x)
rec_fraction = trapezoid((G - Gx) / (P * tau), x)
pn_rec, flux_rec, _ = drift_diffusion(p_low, D_n, flux, life=tau)
close(1 - pn0 / pn_rec, loss, 0.01)
close(flux_rec / flux - 1, rec_fraction, 0.01)

# Vertical hole current equal to the whole base current
n_x = flux * (G - Gx) / P
hole_shift = trapezoid(n_x / (VT * mu_p), x) / (gain * G)
pn_hole, _, _ = drift_diffusion(p_low, D_n, flux, hole_flux=flux / gain)
close(1 - pn_hole / pn0, hole_shift, 0.02)

# Finite exit velocity at the collector edge
exit_shift = P[-1] / (v_exit * G)
pn_exit, _, _ = drift_diffusion(p_low, D_n, flux, n_c=flux / v_exit)
close(pn_exit / pn0 - 1, exit_shift, 1e-4)


# Arbitrary injection: neutrality p = N_A/(1+p/p1) + n fixes p together with n
def injected(flux_c):
    slope = -np.log(N_emit / N_coll) / W

    def rhs(s, y):
        p = y[0]
        na, occ = acceptors(s), 1 + p / P1
        n = p - na / occ
        dn_dp = 1 + na / (P1 * occ ** 2)
        return [(-flux_c / D_n(s) + slope * na / occ) / (dn_dp + n / p)]

    sol = solve_ivp(rhs, (W, 0.0), [p_low(W)], method="DOP853", t_eval=x[::-1],
                    rtol=1e-11, atol=1.0)
    assert sol.success
    p = sol.y[0][::-1]
    n = p - acceptors(x) / (1 + p / P1)
    return p, n, trapezoid(p / D, x)


J_high = 5000.0
p_hi, n_hi, G_hi = injected(J_high / q)
close(p_hi[0] * n_hi[0] / G_hi, J_high / q, 1e-5)
assert G_hi / G > 1.1                        # the low-injection G would fail
p_ex, n_ex, G_ex = injected(flux)
close(p_ex[0] * n_ex[0] / G_ex, flux, 1e-5)

# Remaining neglected effects, sized for this example
G_dopant = trapezoid(acceptors(x) / D, x)
screen = np.sqrt(eps * VT / (q * P * (1 + (P / P1) / (1 + P / P1))))
edge_shift = screen * P / D / G
N_drift, drop1, drop2, F_break = 5e15, 100.0, 110.0, 2.5e6


def peak_field(volts):
    series = 1 / N_drift + 1 / N_coll        # one-sided widths eps*F/(qN) on both sides
    return np.sqrt(2 * q * volts / (eps * series))


F1, F2 = peak_field(drop1), peak_field(drop2)
edge_move = eps * (F2 - F1) / (q * N_coll)
early = P[-1] / D[-1] * edge_move / G
half_stripe = 5e-4
R_sheet = 1 / (q * mu_p * trapezoid(P, x))
lateral = J / gain * R_sheet * half_stripe ** 2 / 2
G310, J310 = gummel_and_current(310.0)
G450, _ = gummel_and_current(450.0)
J_aniso = q * pn0 / trapezoid(P / (1.2 * D), x)

print(f"Inputs: W = {W*1e7:.0f} nm, V_BE = {V_BE:.2f} V, T = 300 K, V_T = {VT*1e3:.3f} mV")
print(f"Acceptors at emitter, collector edge: {N_emit:.1e}, {N_coll:.1e} cm^-3")
print(f"Acceptor depth {E_acc:.2f} eV, degeneracy {g_acc:.0f}, p1 = {P1:.3e} cm^-3")
print(f"n_i = {np.sqrt(NI2):.3e} cm^-3")
print(f"Hole density at emitter, collector edge: {P[0]:.3e}, {P[-1]:.3e} cm^-3")
print(f"Ionized fraction at the edges: {P[0]/N_emit:.4f}, {P[-1]/N_coll:.4f}")
print(f"Electron mobility at the edges: {mobility(0.0):.1f}, {mobility(W):.1f} cm2/Vs")
print(f"Electron diffusivity at the edges: {D[0]:.3f}, {D[-1]:.3f} cm2/s")
print(f"Hole number per area: {trapezoid(P, x):.4e} cm^-2")
print(f"G = integral p/D_n: {G:.4e} s/cm^4")
print(f"pn at emitter edge: {pn0:.4e} cm^-6")
print(f"Collector current density: {J:.3f} A/cm2 = {J*1e4:.4e} A/m2")
print(f"pn(0) from integrated equations / formula - 1: {pn_a/pn0-1:.1e}")
print(f"Current if dopants replace holes: {q*pn0/G_dopant:.3f} A/cm2")
print(f"True current / dopant-count current: {G_dopant/G:.2f}")
print(f"Transit time, graded base: {stored_a/flux*1e12:.2f} ps")
print(f"Transit time, mirrored base, same current: {stored_b/flux*1e12:.2f} ps")
print(f"Transit time, uniform base (D_n = 10 cm2/s), same G: {stored_c/flux*1e12:.2f} ps")
print(f"Barrier test: share of G from outer tenths of the width: {outer_share:.2e}")
print(f"Recombination (lifetime {tau*1e9:.0f} ns): collector loss {loss*100:.4f} %")
print(f"Recombination current / collector current: {rec_fraction*100:.4f} %")
print(f"Vertical hole current (gain {gain:.0f}, mu_p {mu_p:.0f} cm2/Vs): "
      f"J_C up {hole_shift*100:.4f} %")
print(f"Exit velocity {v_exit:.1e} cm/s: effective G up {exit_shift*100:.3f} %")
print(f"Example injection n/p at emitter edge: {n_ex[0]/p_ex[0]:.4f}")
print(f"Example injection raises G by {100*(G_ex/G-1):.3f} %")
print(f"High-injection test at {J_high:.0f} A/cm2: n/p = {n_hi[0]/p_hi[0]:.3f}, "
      f"G ratio = {G_hi/G:.3f}")
print(f"Gap {gap_step*1e3:.0f} meV narrower at emitter edge: current ratio {gap_ratio:.3f}")
print(f"Degeneracy correction p/(sqrt(8) N_v): {100*P[0]/(np.sqrt(8)*NV):.4f} %")
print(f"Screening length at the edges: {screen[0]*1e7:.1f}, {screen[-1]*1e7:.1f} nm")
print(f"G change per screening length of edge shift: {edge_shift[0]*100:.2f} % (emitter), "
      f"{edge_shift[-1]*100:.2f} % (collector)")
print(f"Collector doping {N_drift:.1e} cm^-3, junction drop {drop1:.0f} V: "
      f"peak field {F1/1e6:.3f} MV/cm")
print(f"Peak field / rough breakdown field {F_break/1e6:.1f} MV/cm: {F1/F_break:.3f}")
print(f"Depletion approximation, junction drop {drop1:.0f} to {drop2:.0f} V: edge moves {edge_move*1e7:.2f} nm, "
      f"G falls {early*100:.3f} %")
print(f"Base sheet resistance: {R_sheet/1e3:.2f} kohm per square")
print(f"Lateral drop for uniform base current, stripe half-width {half_stripe*1e4:.0f} um: {lateral*1e3:.3f} mV")
print(f"Centre / edge current from that drop: {np.exp(-lateral/VT):.3f}")
print(f"Current ratio for 20 % higher electron mobility: {J_aniso/J:.3f}")
print(f"310 K against 300 K at fixed V_BE: current x {J310/J:.3f}, G x {G310/G:.3f}")
print(f"450 K against 300 K: G x {G450/G:.3f}")
print("OK")
```

Output:

```
Inputs: W = 400 nm, V_BE = 2.80 V, T = 300 K, V_T = 25.852 mV
Acceptors at emitter, collector edge: 5.0e+17, 1.0e+17 cm^-3
Acceptor depth 0.20 eV, degeneracy 4, p1 = 2.729e+15 cm^-3
n_i = 1.525e-08 cm^-3
Hole density at emitter, collector edge: 3.560e+16, 1.521e+16 cm^-3
Ionized fraction at the edges: 0.0712, 0.1521
Electron mobility at the edges: 342.7, 612.1 cm2/Vs
Electron diffusivity at the edges: 8.859, 15.825 cm2/s
Hole number per area: 9.6198e+11 cm^-2
G = integral p/D_n: 8.3694e+10 s/cm^4
pn at emitter edge: 2.5393e+31 cm^-6
Collector current density: 48.610 A/cm2 = 4.8610e+05 A/m2
pn(0) from integrated equations / formula - 1: -1.2e-08
Current if dopants replace holes: 4.547 A/cm2
True current / dopant-count current: 10.69
Transit time, graded base: 46.93 ps
Transit time, mirrored base, same current: 100.85 ps
Transit time, uniform base (D_n = 10 cm2/s), same G: 80.00 ps
Barrier test: share of G from outer tenths of the width: 9.06e-07
Recombination (lifetime 100 ns): collector loss 0.0215 %
Recombination current / collector current: 0.0469 %
Vertical hole current (gain 50, mu_p 80 cm2/Vs): J_C up 0.1645 %
Exit velocity 2.0e+07 cm/s: effective G up 0.909 %
Example injection n/p at emitter edge: 0.0198
Example injection raises G by 0.817 %
High-injection test at 5000 A/cm2: n/p = 0.791, G ratio = 1.914
Gap 10 meV narrower at emitter edge: current ratio 1.262
Degeneracy correction p/(sqrt(8) N_v): 0.0503 %
Screening length at the edges: 14.2, 22.2 nm
G change per screening length of edge shift: 6.82 % (emitter), 2.55 % (collector)
Collector doping 5.0e+15 cm^-3, junction drop 100 V: peak field 0.422 MV/cm
Peak field / rough breakdown field 2.5 MV/cm: 0.169
Depletion approximation, junction drop 100 to 110 V: edge moves 11.03 nm, G falls 1.267 %
Base sheet resistance: 81.10 kohm per square
Lateral drop for uniform base current, stripe half-width 5 um: 9.856 mV
Centre / edge current from that drop: 0.683
Current ratio for 20 % higher electron mobility: 1.200
310 K against 300 K at fixed V_BE: current x 1.794, G x 1.190
450 K against 300 K: G x 6.054
OK
```
